\section*{Average interdiffusion coefficients from one ternary couple}

Two layers of a ternary contact metal, joined at a plane and annealed, leave one pair of independent concentration profiles. Four interdiffusion coefficients are wanted. Two moments of each flux supply four equations. You will derive them twice, pausing at each \textbf{Predict} to work out the next line before reading on.

\subsection*{Conventions}

The model system is a single-phase alloy of Ni (component 1), Pd (component 2) and Cu (component 3, the dependent one). The anneal is isothermal, diffusion runs along $x$, and the molar volume is constant. $C_j$ is a mole fraction. $J_j$ is the molar flux in the frame where $J_1+J_2+J_3=0$, multiplied by the molar volume, so it has the unit of a velocity. Fick's law and conservation read, for $i=1,2$,
\begin{equation}
J_i=-\sum_{j=1}^{2}D_{ij}\frac{\partial C_j}{\partial x},\qquad
\frac{\partial C_i}{\partial t}=-\frac{\partial J_i}{\partial x}.
\label{eq:fick}
\end{equation}
The layers meet at $x_0$ at $t=0$, each with uniform composition, and extend far enough that their outer ends keep that composition. Write $y=x-x_0$. For a chosen range from $x_1$ to $x_2$ at the end of the anneal, define
\begin{equation}
\begin{aligned}
c_j&=C_j(x_1)-C_j(x_2), & g_j&=2t\,[J_j(x_1)-J_j(x_2)],\\
A_i&=\int_{x_1}^{x_2}J_i\,dx, & B_i&=\int_{x_1}^{x_2}y\,J_i\,dx .
\end{aligned}
\label{eq:defs}
\end{equation}

The result to be derived is the Dayananda--Sohn set
\begin{equation}
A_i=\sum_{j=1}^{2}\bar D_{ij}\,c_j,\qquad
B_i=\sum_{j=1}^{2}\bar D_{ij}\,g_j ,\qquad i=1,2.
\label{eq:ds}
\end{equation}
For constant $D_{ij}$ these equations hold with $\bar D_{ij}=D_{ij}$. For varying $D_{ij}$ they define the average coefficients.

\subsection*{Route A: integrate without solving}

Let $D_{ij}$ depend on composition alone, and let the diffusion problem have a unique solution. If $C_j(y,t)$ is that solution, then $C_j(sy,s^2t)$ satisfies the same equations and the same initial step for every $s>0$. Uniqueness makes the two equal. With $s=\sqrt{t_0/t}$ for a fixed time $t_0$, it follows that $C_j$ depends on $y/\sqrt t$ alone.

\textbf{Predict.} How is $\partial C_j/\partial t$ related to $\partial C_j/\partial y$?

\textbf{Answer.} The chain rule gives
\begin{equation}
\frac{\partial C_j}{\partial t}=-\frac{y}{2t}\frac{\partial C_j}{\partial y}.
\end{equation}
Conservation turns the left side into $-\partial J_j/\partial y$. At fixed $t$, therefore,
\begin{equation}
dJ_j=\frac{y}{2t}\,dC_j .
\label{eq:dj}
\end{equation}
The flux vanishes at the far left end, so the profile alone yields the flux:
\begin{equation}
J_j(y)=\frac{1}{2t}\int_{-\infty}^{y}y'\,\frac{\partial C_j}{\partial y'}\,dy'.
\label{eq:flux}
\end{equation}
The flux also vanishes at the far right end. Hence the integral of $y\,dC_j$ over the whole couple is zero, which locates $x_0$ on a profile whose end compositions differ.

Now integrate Fick's law over the range:
\begin{equation}
A_i=-\sum_j\int_{x_1}^{x_2}D_{ij}\,dC_j .
\label{eq:A}
\end{equation}

\textbf{Predict.} Multiply Fick's law by $y$ before integrating. Which differential replaces $y\,dC_j$?

\textbf{Answer.} Equation~\eqref{eq:dj} replaces it by $2t\,dJ_j$:
\begin{equation}
B_i=-\sum_j\int_{x_1}^{x_2}D_{ij}\,y\,dC_j
=-2t\sum_j\int_{x_1}^{x_2}D_{ij}\,dJ_j .
\label{eq:B}
\end{equation}
If $D_{ij}$ is constant over the range, it leaves both integrals. The remaining integrals are $-\int dC_j=c_j$ and $-2t\int dJ_j=g_j$, and \eqref{eq:ds} follows with $\bar D_{ij}=D_{ij}$.

If $D_{ij}$ varies, the integrals in \eqref{eq:A} and \eqref{eq:B} weight it differently. One then defines $\bar D_{ij}$ as the constants that reproduce both moments. For each $i$ these are two linear equations in two unknowns, with the solution
\begin{equation}
\bar D_{i1}=\frac{A_i g_2-B_i c_2}{\Delta},\qquad
\bar D_{i2}=\frac{B_i c_1-A_i g_1}{\Delta},\qquad
\Delta=c_1g_2-c_2g_1\neq0 .
\label{eq:solve}
\end{equation}

\textbf{Predict.} Is $\bar D_{i1}$ an average of $D_{i1}$ alone?

\textbf{Answer.} Insert \eqref{eq:A} and the first form of \eqref{eq:B}:
\begin{equation}
\bar D_{i1}=\sum_{j=1}^{2}\int_{x_1}^{x_2}D_{ij}\,
\frac{g_2-c_2\,y}{\Delta}\,(-dC_j).
\label{eq:weight}
\end{equation}
The weight on $D_{i1}$ integrates to $(g_2c_1-c_2g_1)/\Delta=1$. The weight on $D_{i2}$ integrates to $(g_2c_2-c_2g_2)/\Delta=0$. A constant $D_{i2}$ therefore drops out, but a varying one can contribute. Equation~\eqref{eq:weight} does not require the weights to be positive, so it does not guarantee that $\bar D_{i1}$ lies between the extremes of $D_{i1}$.

\subsection*{Route B: solve by modes, then take moments}

This route does not use \eqref{eq:dj}. Cut the range into finitely many windows whose borders move in proportion to $\sqrt t$, and let the matrix $D$ be constant within each. Concentrations and fluxes are continuous at the borders. In one window let $D$ have distinct positive eigenvalues $d_m$ with eigenvectors $v_m$, and write the concentration vector as $C=\sum_m v_m u_m$.

\textbf{Predict.} What equation does each amplitude $u_m$ obey?

\textbf{Answer.} Because $Dv_m=d_mv_m$, the two coupled equations separate:
\begin{equation}
\frac{\partial u_m}{\partial t}=d_m\frac{\partial^2u_m}{\partial y^2}.
\end{equation}
Take $u_m=F(\xi)$ with $\xi=y/(2\sqrt{d_mt})$, which is the form that a profile in $y/\sqrt t$ requires. The left side becomes $-\xi F'/(2t)$ and the right side $F''/(4t)$, so $F''=-2\xi F'$. Hence $F'$ is proportional to $e^{-\xi^2}$, and with constants $a_m$, $b_m$ belonging to the window,
\begin{equation}
u_m=a_m-b_m\,\mathrm{erf}\!\left(\frac{y}{2\sqrt{d_mt}}\right).
\label{eq:mode}
\end{equation}
The flux of the mode is
\begin{equation}
j_m=-d_m\frac{\partial u_m}{\partial y}
=b_m\sqrt{\frac{d_m}{\pi t}}\;e^{-y^2/(4d_mt)} .
\label{eq:modeflux}
\end{equation}

\textbf{Predict.} The zeroth moment of a Gaussian gives error functions. What does its first moment give?

\textbf{Answer.} It gives the Gaussian itself, which is again the flux. For a window from $y_a$ to $y_b$,
\begin{equation}
\begin{aligned}
\int_{y_a}^{y_b}j_m\,dy&=d_m b_m\left[\mathrm{erf}\,\xi_b-\mathrm{erf}\,\xi_a\right]
=d_m\,[u_m(y_a)-u_m(y_b)],\\
\int_{y_a}^{y_b}y\,j_m\,dy&=2d_mt\,b_m\sqrt{\frac{d_m}{\pi t}}
\left[e^{-\xi_a^2}-e^{-\xi_b^2}\right]
=2t\,d_m\,[j_m(y_a)-j_m(y_b)] .
\end{aligned}
\label{eq:modemoments}
\end{equation}
Multiply each line by $v_m$ and sum over $m$. Since $d_mv_m=Dv_m$, the matrix $D$ comes out in front:
\begin{equation}
\int_{y_a}^{y_b}J\,dy=D\,[C(y_a)-C(y_b)],\qquad
\int_{y_a}^{y_b}yJ\,dy=2t\,D\,[J(y_a)-J(y_b)] .
\label{eq:window}
\end{equation}
If one matrix serves the whole range, this is \eqref{eq:ds} with $\bar D=D$.

For several windows, label them by $k$ and add \eqref{eq:window}:
\begin{equation}
A_i=\sum_k\sum_jD^{(k)}_{ij}c^{(k)}_j,\qquad
B_i=\sum_k\sum_jD^{(k)}_{ij}g^{(k)}_j .
\end{equation}
Continuity makes the differences telescope: $\sum_kc^{(k)}_j=c_j$ and $\sum_kg^{(k)}_j=g_j$. Replacing all the $D^{(k)}$ by a single matrix $\bar D$ that preserves both moments again gives \eqref{eq:ds}, with solution \eqref{eq:solve} when $\Delta\neq0$.

\textbf{Predict.} For constant $D$, which initial steps make $\Delta$ vanish?

\textbf{Answer.} If the initial composition step lies along one eigenvector, one mode alone is excited. The vectors $c$ and $g$ are then both parallel to $v_m$, and $\Delta=0$ for every range. The full width of any couple fails too: the fluxes vanish at both ends, so $g_1=g_2=0$.

\subsection*{What each route assumes}

Both routes assume one-dimensional isothermal diffusion, constant molar volume, an initial step between uniform layers, unchanged far ends, and profiles that depend on $y/\sqrt t$. Both need $\Delta\neq0$ to determine the coefficients.

\begin{itemize}
\item \textbf{Route A} lets $D_{ij}$ vary with composition, provided that the solution is unique and the integrals exist. It needs neither eigenvalues nor an explicit profile.
\item \textbf{Route B} assumes that $D$ is constant in each of finitely many windows, with distinct positive eigenvalues there, and that concentrations and fluxes are continuous at the borders. In return it gives the profile explicitly and identifies the steps that leave a constant $D$ undetermined.
\end{itemize}

\subsection*{Worked check: recover a known matrix}

Take an anneal of 3600 s and these assumed constant coefficients of the model alloy, in nm$^2$/s:
\begin{equation}
D_{11}=4,\quad D_{12}=1,\quad D_{21}=2,\quad D_{22}=3.
\end{equation}
The left layer has $C_1=0.30$ and $C_2=0.10$. The right layer has $C_1=0.10$ and $C_2=0.20$.

The eigenvalues follow from
\begin{equation}
d_\pm=\frac{D_{11}+D_{22}}{2}\pm
\sqrt{\left(\frac{D_{11}-D_{22}}{2}\right)^2+D_{12}D_{21}}
\end{equation}
and are 5.00 and 2.00 nm$^2$/s. The eigenvectors are $(1,r_\pm)$ with $r_\pm=(d_\pm-D_{11})/D_{12}$. Let $S_j$ be the left composition minus the right one. Splitting this step into modes gives
\begin{equation}
s_+=\frac{S_2-r_-S_1}{r_+-r_-},\qquad s_-=S_1-s_+,
\end{equation}
that is, $s_+=0.100$ and $s_-=0.100$. Both modes are present. In \eqref{eq:mode}, $b_\pm=s_\pm/2$, and the constants $a_\pm$ are set by the mean of the two end compositions. This fixes the profiles.

Now treat the profiles as data and set the coefficients aside. Choose the range from $x_0$ to 200 nm on its right. Reading the profiles and using \eqref{eq:flux} for the fluxes gives
\begin{equation}
\begin{aligned}
c_1&=0.0806, & c_2&=-0.0550,\\
g_1&=6.82\ \mathrm{nm}, & g_2&=-3.96\ \mathrm{nm},\\
A_1&=0.267\ \mathrm{nm^2/s}, & A_2&=-0.00384\ \mathrm{nm^2/s},\\
B_1&=23.3\ \mathrm{nm^3/s}, & B_2&=1.76\ \mathrm{nm^3/s}.
\end{aligned}
\end{equation}

\textbf{Predict.} What should \eqref{eq:solve} return?

\textbf{Answer.} Here $\Delta=0.0560$ nm is nonzero, so the original matrix must reappear. In nm$^2$/s,
\begin{equation}
\bar D_{11}=4.00,\quad \bar D_{12}=1.00,\quad
\bar D_{21}=2.00,\quad \bar D_{22}=3.00.
\end{equation}

\textbf{Predict.} If you shift the range, which of these quantities may change?

\textbf{Answer.} The differences $c_j$, $g_j$ and the moments $A_i$, $B_i$ may change. For this constant matrix, $\bar D_{ij}$ stays the same for every range with $\Delta\neq0$, because \eqref{eq:ds} then has $D_{ij}$ as its unique solution.